\section*{Magnetic force theorem for the anisotropy energy}

\subsection*{Premises and notation}

The magnetocrystalline anisotropy energy is the difference $\Delta E=E(\mathbf n_1)-E(\mathbf n_2)$ between the total energies of a magnet whose spin axis is held along the unit vectors $\mathbf n_1$ and $\mathbf n_2$. For any quantity, $\Delta$ denotes this difference, first direction minus second. The solid is a periodic metal at zero temperature with fixed nuclei and $N$ electrons per cell. Energies, traces and spatial integrals are taken per cell. Angular momenta are in units of $\hbar$, so the spin is $\mathbf S=\boldsymbol\sigma/2$.

The kinetic energy and the potential of the nuclei form a real, spin-independent operator $h_0$. Spin--orbit coupling is the one-electron operator
\begin{equation}
h_{\rm so}=\xi\,\boldsymbol\Lambda\cdot\mathbf S,\qquad
\boldsymbol\Lambda=\sum_{\mathbf R}\zeta_{\mathbf R}(|\mathbf r-\mathbf R|)\,\mathbf L_{\mathbf R},
\end{equation}
where the energy $\xi$ sets its strength and $\mathbf L_{\mathbf R}$ is the orbital angular momentum about the nucleus at $\mathbf R$. The real radial functions $\zeta_{\mathbf R}$ are fixed: they depend neither on the densities nor on $\mathbf n$.

We use spin-density-functional theory in the collinear approximation. A one-electron density matrix $\gamma$ gives the electron density $\rho(\mathbf r)$ and the scalar $m(\mathbf r)$, the density of spins parallel to $\mathbf n$ minus the density of spins antiparallel to it. The energy is
\begin{equation}\label{eq:functional}
E=\mathrm{Tr}\,[\gamma\,(h_0+h_{\rm so})]+U[\rho,m],
\end{equation}
where $U$ collects the Hartree and exchange-correlation energies and has no explicit dependence on $\mathbf n$. The magnetic dipole--dipole energy is not part of this functional.

We write the densities as a pair $q=(\rho,m)$ and the potentials as a pair $w=(v,b)$, with
\begin{equation}
w[q]=\frac{\delta U}{\delta q},\qquad K=\frac{\delta w}{\delta q},\qquad
\langle w,q\rangle=\int(v\rho+bm)\,d^3r .
\end{equation}
The kernel $K$ is a second derivative of $U$ and is therefore symmetric. The Kohn--Sham Hamiltonian is
\begin{equation}\label{eq:ham}
H[w;\mathbf n]=h_0+h_{\rm so}+v(\mathbf r)+b(\mathbf r)\,\mathbf n\cdot\boldsymbol\sigma ,
\end{equation}
so a negative exchange field $b$ favours spins parallel to $\mathbf n$. Filling its lowest states with $N$ electrons defines the Fermi level $\mu$, the band energy $E_b[w;\mathbf n]$ (the sum of the occupied eigenvalues) and the output densities $q_{\rm out}[w;\mathbf n]$. A self-consistent solution obeys $q_{\mathbf n}=q_{\rm out}[w[q_{\mathbf n}];\mathbf n]$, and $E(\mathbf n)$ is its energy. We assume that the density of states is positive at the Fermi level and that it, $U$ and $E_b$ are smooth enough for the Taylor expansions below.

\subsection*{Problem 1. Response of the band energy}

Expand $E_b$ to second order in a change $\delta w$ of the potentials at fixed $N$. Find also its first derivatives with respect to $N$ and $\xi$.

\paragraph{Solution.}
Write $E_b=\sum_jf_j\varepsilon_j$, where $f_j$ are the occupations and the sum includes the average over the Brillouin zone. To first order,
\begin{equation}
\delta E_b=\sum_jf_j\,\delta\varepsilon_j+\sum_j\varepsilon_j\,\delta f_j
=\mathrm{Tr}\,(\gamma\,\delta H)+\mu\,\delta N .
\end{equation}
The first sum follows from first-order perturbation theory, $\delta\varepsilon_j=\langle j|\delta H|j\rangle$. In the second sum the states that change occupation lie at the Fermi level, so $\varepsilon_j$ is replaced by $\mu$. For $\delta H=\delta v+\delta b\,\mathbf n\cdot\boldsymbol\sigma$ the trace equals $\langle\delta w,q_{\rm out}\rangle$. Hence
\begin{equation}\label{eq:first}
\frac{\delta E_b}{\delta w}=q_{\rm out},\qquad
\frac{\partial E_b}{\partial N}=\mu,\qquad
\frac{\partial E_b}{\partial\xi}=\mathrm{Tr}\,(\gamma\,\boldsymbol\Lambda\cdot\mathbf S).
\end{equation}
Define the susceptibility $\chi=\delta q_{\rm out}/\delta w$ at fixed $N$. It is the second derivative of $E_b$, so
\begin{equation}\label{eq:ebexp}
E_b[w+\delta w;\mathbf n]=E_b[w;\mathbf n]+\langle\delta w,q_{\rm out}\rangle
+\tfrac12\langle\delta w,\chi\,\delta w\rangle+O(\delta w^3).
\end{equation}

\subsection*{Problem 2. A stationary expression for the total energy}

Express $E(\mathbf n)$ through the band energy. Evaluate that expression for an input $q=q_{\mathbf n}+\delta q$ that is not self-consistent, and find its leading error.

\paragraph{Solution.}
By Eq.~\eqref{eq:ham}, $E_b=\mathrm{Tr}\,[\gamma(h_0+h_{\rm so})]+\langle w,q_{\rm out}\rangle$. At self-consistency $q_{\rm out}=q_{\mathbf n}$, and Eq.~\eqref{eq:functional} becomes $E(\mathbf n)=E_H[q_{\mathbf n};\mathbf n]$ with the Harris functional
\begin{equation}\label{eq:harris}
E_H[q;\mathbf n]=E_b[w[q];\mathbf n]+G[q],\qquad
G[q]=U[q]-\langle w[q],q\rangle .
\end{equation}
We call $G$ the double-counting term. Now let $w=w[q_{\mathbf n}]$ and let $\delta w$ be the full change of the potentials caused by $\delta q$. Up to terms of third order, the three parts of $E_H$ change by
\begin{equation}
\begin{aligned}
\delta E_b&=\langle\delta w,q_{\mathbf n}\rangle+\tfrac12\langle\delta w,\chi\,\delta w\rangle,\\
\delta U&=\langle w,\delta q\rangle+\tfrac12\langle K\delta q,\delta q\rangle,\\
-\delta\langle w,q\rangle&=-\langle\delta w,q_{\mathbf n}\rangle-\langle w,\delta q\rangle-\langle\delta w,\delta q\rangle .
\end{aligned}
\end{equation}
The terms $\langle\delta w,q_{\mathbf n}\rangle$ and $\langle w,\delta q\rangle$ cancel in the sum. The remaining terms are quadratic, and in them we may put $\delta w=K\delta q$. This gives
\begin{equation}\label{eq:Q}
\begin{aligned}
E_H[q_{\mathbf n}+\delta q;\mathbf n]&=E(\mathbf n)+Q_{\mathbf n}(\delta q)+O(\delta q^3),\\
Q_{\mathbf n}(\delta q)&=\tfrac12\langle(K\chi K-K)\,\delta q,\delta q\rangle .
\end{aligned}
\end{equation}
An error of first order in the input densities thus produces an error of second order in the energy.

\subsection*{Problem 3. The force theorem}

Take one input $q_0=(\rho_0,m_0)$ for both directions. The potential $v_0(\mathbf r)$ and the scalar exchange field $b_0(\mathbf r)$, which form $w_0=w[q_0]$, are then frozen while the axis turns from $\mathbf n_2$ to $\mathbf n_1$. Relate $\Delta E$ to the two band energies.

\paragraph{Solution.}
For $i=1,2$ set $\delta q_i=q_0-q_{\mathbf n_i}$ and $Q_i=Q_{\mathbf n_i}(\delta q_i)$. Equations~\eqref{eq:harris} and \eqref{eq:Q} give
\begin{equation}
E(\mathbf n_i)=E_b[w_0;\mathbf n_i]+G[q_0]-Q_i+O(\delta q_i^3).
\end{equation}
The term $G[q_0]$ does not contain the direction and drops out of the difference:
\begin{equation}\label{eq:mft}
\Delta E=\Delta E_b-Q_1+Q_2+O(\delta q^3),\qquad
\Delta E_b=E_b[w_0;\mathbf n_1]-E_b[w_0;\mathbf n_2].
\end{equation}
This is the magnetic force theorem: the anisotropy energy equals the difference of the frozen-potential band energies, with an error of second order in $\delta\rho$ and $\delta m$. Each band energy is taken with $N$ electrons, so each direction has its own Fermi level.

Here $\delta m$ is the change of the scalar $m$, measured along the respective axis. The rotation of the vector $m\mathbf n$ is contained in $E_b$ to all orders, so the angle between $\mathbf n_1$ and $\mathbf n_2$ need not be small. With the choice $q_0=q_{\mathbf n_2}$ the term $Q_2$ vanishes, and one self-consistent solution together with one further diagonalisation yields $\Delta E_b$.

\subsection*{Problem 4. The error in powers of the spin--orbit coupling}

From here on let $q_0$ be a self-consistent solution at $\xi=0$, and let $q_{\mathbf n}$ be the solution that tends to it as $\xi\to0$. Assume that $1-\chi K$ is invertible at $q_0$. Find the orders in $\xi$ of $\Delta E_b$ and of the error in Eq.~\eqref{eq:mft}.

\paragraph{Solution.}
At $\xi=0$ a spin rotation transforms $H[w;\mathbf n_1]$ into $H[w;\mathbf n_2]$. The band energy is then independent of direction, and the same $q_0$ is self-consistent for every $\mathbf n$.

In that limit the density matrix splits into two blocks, $\gamma_\uparrow$ and $\gamma_\downarrow$, for spins parallel and antiparallel to $\mathbf n$. They are functions of the real operators $h_0+v\pm b$ and are therefore real and symmetric. The operator $\boldsymbol\Lambda$ is Hermitian and imaginary, hence antisymmetric. The trace of a symmetric times an antisymmetric operator vanishes, so Eq.~\eqref{eq:first} gives
\begin{equation}
\left.\frac{\partial E_b}{\partial\xi}\right|_{\xi=0}
=\tfrac12\,\mathrm{Tr}\,[(\gamma_\uparrow-\gamma_\downarrow)\,\mathbf n\cdot\boldsymbol\Lambda]=0 .
\end{equation}
It follows that $\Delta E_b=O(\xi^2)$. Because the linear term vanishes for every $w$ and every $N$, it also vanishes in the derivatives $q_{\rm out}$, $\chi$ and $\mu$. In particular $q_{\rm out}[w_0;\mathbf n]-q_0=O(\xi^2)$.

Linearising the self-consistency condition about $q_0$ gives $q_{\mathbf n}=q_{\rm out}[w_0;\mathbf n]+\chi K(q_{\mathbf n}-q_0)$, with the solution
\begin{equation}\label{eq:relax}
q_{\mathbf n}-q_0=(1-\chi K)^{-1}\bigl(q_{\rm out}[w_0;\mathbf n]-q_0\bigr)+O(\xi^4).
\end{equation}
To this accuracy $\chi$ and $K$ may be evaluated at $q_0$ and $\xi=0$. Thus $\delta q_i=O(\xi^2)$ and $Q_i=O(\xi^4)$, so that
\begin{equation}\label{eq:order}
\Delta E=\Delta E_b+O(\xi^4).
\end{equation}
The frozen-potential band energies reproduce the terms of order $\xi^2$ and $\xi^3$ in the anisotropy energy. At order $\xi^4$ the term $Q_2-Q_1$ must be added.

\subsection*{Problem 5. The integrated density of states}

Let $D_i(\varepsilon)$ be the density of states of $H[w_0;\mathbf n_i]$, counting both spins, and let $\mathcal N_i(\varepsilon)=\int_{-\infty}^{\varepsilon}D_i\,d\varepsilon'$. Assume that $\mathcal N_i$ vanishes at least exponentially as $\varepsilon\to-\infty$. The Fermi levels obey $\mathcal N_i(\mu_i)=N$. Express $\Delta E_b$ as an integral of $\Delta\mathcal N$ up to the common limit $E_F=\mu_2$, and determine the sign and order of the remainder.

\paragraph{Solution.}
Integration by parts gives
\begin{equation}\label{eq:legendre}
E_b[w_0;\mathbf n_i]=\int_{-\infty}^{\mu_i}\varepsilon D_i\,d\varepsilon=\mu_iN+\Omega_i(\mu_i),\qquad
\Omega_i(\mu)=-\int_{-\infty}^{\mu}\mathcal N_i\,d\varepsilon ,
\end{equation}
where $\Omega_i$ is the grand potential of the independent electrons. Subtract the two band energies and split the integral over $\mathcal N_1$ at $\mu_2$. The piece between $\mu_2$ and $\mu_1$ combines with $(\mu_1-\mu_2)N$, and
\begin{equation}\label{eq:idos}
\Delta E_b=-\int_{-\infty}^{E_F}\Delta\mathcal N(\varepsilon)\,d\varepsilon+C,\qquad
C=\int_{\mu_2}^{\mu_1}\bigl[N-\mathcal N_1(\varepsilon)\bigr]\,d\varepsilon .
\end{equation}
The function $\mathcal N_1$ does not decrease and equals $N$ at $\mu_1$. For $\mu_1>\mu_2$ the integrand of $C$ is therefore non-negative. For $\mu_1<\mu_2$ both the integrand and the sense of integration change sign, so $C\ge0$ in either case. Exchanging the labels 1 and 2 gives a bound from the other side:
\begin{equation}
-\int_{-\infty}^{\mu_2}\Delta\mathcal N\,d\varepsilon\;\le\;\Delta E_b\;\le\;-\int_{-\infty}^{\mu_1}\Delta\mathcal N\,d\varepsilon .
\end{equation}

To lowest order in the shift of the Fermi level, $N-\mathcal N_1(\varepsilon)=D_1(E_F)(\mu_1-\varepsilon)$. At $\varepsilon=\mu_2$ this reads $\mu_1-\mu_2=-\Delta\mathcal N(E_F)/D_1(E_F)$, and the leading term of the remainder is
\begin{equation}\label{eq:C}
C\simeq\tfrac12D_1(E_F)(\mu_1-\mu_2)^2=\frac{[\Delta\mathcal N(E_F)]^2}{2D_1(E_F)} .
\end{equation}
Problem 4 showed that $\mu_1-\mu_2=O(\xi^2)$, so $C=O(\xi^4)$. Together with Eq.~\eqref{eq:order} this yields the two forms of the theorem,
\begin{equation}\label{eq:result}
E(\mathbf n_1)-E(\mathbf n_2)=\Delta E_b+O(\xi^4)
=-\int_{-\infty}^{E_F}\Delta\mathcal N(\varepsilon)\,d\varepsilon+O(\xi^4).
\end{equation}

The integral equals $\Delta\Omega(E_F)$, a difference of grand potentials at a common Fermi level. Summing the eigenvalues of both directions up to that common level gives instead
\begin{equation}
\int_{-\infty}^{E_F}\varepsilon\,\Delta D\,d\varepsilon=\Delta\Omega(E_F)+E_F\,\Delta\mathcal N(E_F).
\end{equation}
The extra term $E_F\,\Delta\mathcal N(E_F)$ is $O(\xi^2)$ and depends on the zero of energy. It vanishes when the eigenvalues are measured from $E_F$.

\subsection*{Problem 6. A model of an Fe monolayer on W(110)}

Choose $x\parallel[001]$, $y\parallel[1\bar10]$ and the surface normal $z\parallel[110]$. The layer is assumed to have one Fe atom per cell and the mirror planes $x\to-x$ and $y\to-y$ of a cubic (110) surface. Keep one $d$ shell per cell, with the real orbitals $a=1,\dots,5$ in the order $3z^2-r^2$, $xz$, $yz$, $xy$, $x^2-y^2$. The mirror planes forbid a ligand-field coupling between any two of these except orbitals 1 and 5, and we assume that coupling to be zero. The Hamiltonian of the shell is the $10\times10$ matrix
\begin{equation}\label{eq:model}
H_d(\mathbf n)=\sum_ae_a|a\rangle\langle a|+b\,\mathbf n\cdot\boldsymbol\sigma+\xi\,\mathbf L\cdot\mathbf S ,
\end{equation}
with eigenvalues $\lambda_j$. The levels $e_a$ and the effective coupling $\xi$ are assumed parameters that stand for the Fe layer and its W substrate together. Hopping is modelled by adding to each $\lambda_j$ an energy $t$ that is independent of orbital, spin and direction. It is distributed over the band states with the density $1/[4\Gamma\cosh^2(t/2\Gamma)]$, where $\Gamma$ is an assumed width. The charge per cell is fixed, so we set $v=0$ and take $U=-Im^2/4$, with a Stoner parameter $I$ and with $m$ now counted per cell.

Find $\mathcal N$, $\Omega$, $E_H$, $\chi$ and $Q$ for this model.

\paragraph{Solution.}
The integral of the density of $t$ up to $s$ is $\phi(s)=1/(1+e^{-s/\Gamma})$. Summing over the ten bands and integrating once more gives
\begin{equation}\label{eq:modelN}
\mathcal N(\varepsilon)=\sum_j\phi(\varepsilon-\lambda_j),\qquad
\Omega(\mu)=-\Gamma\sum_j\ln\bigl[1+e^{(\mu-\lambda_j)/\Gamma}\bigr].
\end{equation}
The band energy follows from Eq.~\eqref{eq:legendre}, and by Eq.~\eqref{eq:first} the output moment is $m_{\rm out}=\sum_j\phi(\mu-\lambda_j)\,\partial\lambda_j/\partial b$. The chosen $U$ gives $b=-Im/2$, $K=-I/2$ and $G=U-bm=Im^2/4$, so
\begin{equation}\label{eq:modelH}
E_H(m;\mathbf n)=E_b[-Im/2;\mathbf n]+\tfrac14Im^2 .
\end{equation}

At $\xi=0$ the levels are $e_{a\uparrow}=e_a+b$ and $e_{a\downarrow}=e_a-b$. Let $D_\uparrow$ and $D_\downarrow$ be the densities of states of the two spins at the Fermi level. A change $\delta b$ alters their populations by $D_\uparrow(\delta\mu-\delta b)$ and $D_\downarrow(\delta\mu+\delta b)$. The sum of these changes must vanish, which fixes $\delta\mu=\delta b\,(D_\uparrow-D_\downarrow)/(D_\uparrow+D_\downarrow)$. Their difference is $\chi\,\delta b$, with
\begin{equation}\label{eq:chi}
\chi=-\frac{4D_\uparrow D_\downarrow}{D_\uparrow+D_\downarrow}.
\end{equation}
To leading order in $\xi$, Eqs.~\eqref{eq:relax} and \eqref{eq:Q} become
\begin{equation}\label{eq:modelQ}
m_{\mathbf n}-m_0=\frac{m_{\rm out}(\mathbf n)-m_0}{1+I\chi/2},\qquad
Q_{\mathbf n}=\frac I4\Bigl(1+\frac{I\chi}{2}\Bigr)(m_{\mathbf n}-m_0)^2 .
\end{equation}
For $1+I\chi/2>0$ the self-consistent moment is a local minimum of $E_H$, and relaxation lowers the energy of each direction by $Q_{\mathbf n}$.

\subsection*{Problem 7. Angular dependence at second order}

Assume that the ten levels $e_{a\sigma}$ at $b=b_0$ are distinct. Find the dependence of $E(\mathbf n)$ on direction to order $\xi^2$.

\paragraph{Solution.}
Applying $\mathbf L=-i\,\mathbf r\times\nabla$ to the five normalised orbitals gives these non-zero elements above the diagonal:
\begin{equation}\label{eq:L}
\begin{aligned}
&L^x_{13}=i\sqrt3, &&L^x_{24}=i, &&L^x_{35}=-i,\\
&L^y_{12}=-i\sqrt3, &&L^y_{25}=-i, &&L^y_{34}=-i,\\
&L^z_{23}=-i, &&L^z_{45}=2i. &&
\end{aligned}
\end{equation}
The diagonal elements vanish, so $V=\xi\,\mathbf L\cdot\mathbf S$ shifts no level at first order. Let $k$ and $l$ label the spin orbitals $a\sigma$. The second-order shift of level $k$ is $\sum_{l\ne k}|V_{kl}|^2/(e_k-e_l)$. By Eq.~\eqref{eq:modelN} it enters $\Omega$ with the weight $\phi_k=\phi(\mu_0-e_k)$, where $\mu_0$ is the Fermi level at $\xi=0$. Collecting the two terms of each pair gives
\begin{equation}
\Omega^{(2)}=\sum_{k<l}|V_{kl}|^2P_{k,l},\qquad P_{k,l}=\frac{\phi_k-\phi_l}{e_k-e_l}.
\end{equation}

Complete $\mathbf n$ to a right-handed orthonormal triad $\mathbf u_1,\mathbf u_2,\mathbf n$. The spin matrix elements are $\pm\mathbf n/2$ for equal spins and $(\mathbf u_1\mp i\mathbf u_2)/2$ for opposite spins. Since $\mathbf L_{ab}$ is $i$ times a real vector,
\begin{equation}
|V_{a\sigma,b\sigma}|^2=\frac{\xi^2}{4}|\mathbf n\cdot\mathbf L_{ab}|^2,\qquad
|V_{a\uparrow,b\downarrow}|^2=\frac{\xi^2}{4}\bigl(|\mathbf L_{ab}|^2-|\mathbf n\cdot\mathbf L_{ab}|^2\bigr),
\end{equation}
where the subscripts $a$ and $b$ both label orbitals. The direction-dependent part of each orbital pair thus carries the factor
\begin{equation}
T_{ab}=P_{a\uparrow,b\uparrow}+P_{a\downarrow,b\downarrow}-P_{a\uparrow,b\downarrow}-P_{a\downarrow,b\uparrow}.
\end{equation}
In Eq.~\eqref{eq:L} no pair is connected by more than one Cartesian component, so no mixed products such as $n_xn_y$ arise. Replacing $E_F$ by $\mu_0$ changes $\Delta\Omega$ at order $\xi^4$, because $\Delta\Omega$ and $E_F-\mu_0$ are each of order $\xi^2$. Equation~\eqref{eq:result} therefore gives
\begin{equation}\label{eq:second}
\begin{aligned}
E(\mathbf n)&=\mathrm{const}+A_xn_x^2+A_yn_y^2+A_zn_z^2+O(\xi^3),\\
A_x&=\tfrac14\xi^2\,(3T_{13}+T_{24}+T_{35}),\\
A_y&=\tfrac14\xi^2\,(3T_{12}+T_{25}+T_{34}),\\
A_z&=\tfrac14\xi^2\,(T_{23}+4T_{45}).
\end{aligned}
\end{equation}
As $n_x^2+n_y^2+n_z^2=1$, two constants determine the anisotropy at this order: $A_x-A_y$ within the surface plane and $A_z-A_y$ out of it.

\subsection*{Problem 8. Anisotropy energies of the Fe/W(110) model}

Take the assumed values $N=7$, $\Gamma=0.4$~eV, $b_0=-0.8$~eV and $\xi=0.1$~eV, and the assumed levels
\begin{equation}
(e_1,\dots,e_5)=(-0.5,\ -0.3,\ 0.1,\ -0.1,\ 0.3)\ \mathrm{eV}.
\end{equation}
Fix $I$ so that $b_0$ is self-consistent at $\xi=0$. With $\mathbf n_2\parallel[1\bar10]$, compute the anisotropy energies for $\mathbf n_1\parallel[001]$ and $\mathbf n_1\parallel[110]$ in both forms of the theorem. Evaluate the corrections from the Fermi-level shift and from the relaxation of the moment, and find the easy axis. All results rest on the assumed parameters and are properties of the model.

\paragraph{Solution.}
At $\xi=0$ the condition $\mathcal N(\mu_0)=N$ gives $\mu_0=0.574$~eV and $m_0=2.696$. Self-consistency then requires $I=-2b_0/m_0=0.594$~eV. The densities of states are $D_\uparrow=0.364$~eV$^{-1}$ and $D_\downarrow=2.74$~eV$^{-1}$, so Eq.~\eqref{eq:chi} gives $\chi=-1.28$~eV$^{-1}$. The factor $1+I\chi/2=0.619$ is positive, and the invertibility premise of Problem 4 is met.

Next we switch on $\xi$, keep $b=b_0$, and diagonalise Eq.~\eqref{eq:model} for the three axes. The reference direction has $E_F=\mu_y=0.5800$~eV. The other two Fermi levels differ from it by $\mu_x-\mu_y=-0.538$~meV and $\mu_z-\mu_y=-1.206$~meV. Equations~\eqref{eq:legendre} and \eqref{eq:modelN} then give $\Delta E_b$ and the integral of $\Delta\mathcal N$.

For the relaxation, Eq.~\eqref{eq:modelQ} gives $m_{\mathbf n}-m_0=-0.0274$, $-0.0269$ and $-0.0287$ along $x$, $y$ and $z$. The corresponding energies are $Q_x=0.0691$~meV, $Q_y=0.0662$~meV and $Q_z=0.0757$~meV. We obtain the relaxed energies by diagonalising again at the corrected moments and evaluating Eq.~\eqref{eq:modelH}. These moments are in error at order $\xi^4$, so by Eq.~\eqref{eq:Q} the relaxed energies agree with $E(\mathbf n)$ up to terms of order $\xi^8$.

The table lists the results in meV per Fe atom, relative to $[1\bar10]$.

\begin{center}
\begin{tabular}{lrr}
\hline
Quantity & $\mathbf n_1\parallel[001]$ & $\mathbf n_1\parallel[110]$\\
\hline
Second order, Eq.~\eqref{eq:second} & $0.82493$ & $2.50925$\\
Band energy $\Delta E_b$ at fixed $N$ & $0.78620$ & $2.40837$\\
Integral $-\int^{E_F}\Delta\mathcal N\,d\varepsilon$ & $0.78575$ & $2.40612$\\
Remainder $C$, Eq.~\eqref{eq:C} & $0.00045$ & $0.00225$\\
Relaxed energy difference & $0.78314$ & $2.39840$\\
Leading relaxation term $Q_2-Q_1$ & $-0.00291$ & $-0.00948$\\
\hline
\end{tabular}
\end{center}

The first two rows differ by the terms of order $\xi^3$ and higher, which the diagonalisation includes. The integral lies below $\Delta E_b$ by the remainder of Eq.~\eqref{eq:idos}, which is less than 1 per cent of $\Delta E_b$ for both directions. Relaxing the moment changes each anisotropy energy by less than 2 per cent. The differences $|Q_2-Q_1|$ are less than half of $Q_y$, so the greater part of the relaxation energy cancels between the directions.

The band energy, the integrated density of states and the relaxed energy all place $[1\bar10]$ lowest, $[001]$ next and $[110]$ highest. Both $A_x-A_y$ and $A_z-A_y$ are positive, so at order $\xi^2$ the axis $[1\bar10]$ is the minimum over all directions. The model monolayer thus has an in-plane easy axis along $[1\bar10]$. By the force theorem, turning its spin axis to $[001]$ costs $0.79$~meV per Fe atom, and turning it to the surface normal costs $2.4$~meV per Fe atom.